# The Invariant Measure and Volumes of SO(3) and SU(2)

## Averaging over orientations

A dilute gas of rigid molecules, in equilibrium and free of aligning external fields, has no preferred direction. To predict a measured signal, one averages the response of a single molecule over all its orientations. Each orientation is a rotation $R$ that carries a reference position into the actual one, and $R$ is usually described by three Euler angles. The average then needs a weight: how much of the set of rotations lies in a small box $d\alpha\,d\beta\,d\gamma$?

Physics supplies the criterion. The average must not change when the laboratory axes are turned, which replaces $R$ by $SR$ with a fixed rotation $S$. Nor may it change when a different reference position is chosen, which replaces $R$ by $RS$. A measure with these properties is called a Haar measure. For particles with half-integer spin the same question arises for the group SU(2), whose elements act on spinors.

## Conventions

Angles are in radians unless degrees are shown. The Pauli matrices obey $(\mathbf a\cdot\boldsymbol\sigma)(\mathbf b\cdot\boldsymbol\sigma)=\mathbf a\cdot\mathbf b+i(\mathbf a\times\mathbf b)\cdot\boldsymbol\sigma$. An element of SU(2) is written as

$$U(\alpha,\beta,\gamma)=e^{-i\alpha\sigma_z/2}\,e^{-i\beta\sigma_y/2}\,e^{-i\gamma\sigma_z/2}. \tag{1}$$

The rotation $R(U)$ that belongs to $U$ is defined by

$$U(\mathbf a\cdot\boldsymbol\sigma)U^\dagger=(R(U)\mathbf a)\cdot\boldsymbol\sigma. \tag{2}$$

For $U\approx1-\tfrac i2\boldsymbol\epsilon\cdot\boldsymbol\sigma$ with small $\boldsymbol\epsilon$, the change of $\mathbf a\cdot\boldsymbol\sigma$ is $-\tfrac i2[\boldsymbol\epsilon\cdot\boldsymbol\sigma,\mathbf a\cdot\boldsymbol\sigma]=(\boldsymbol\epsilon\times\mathbf a)\cdot\boldsymbol\sigma$. This is a right-handed rotation by the vector $\boldsymbol\epsilon$, so $e^{-i\omega\mathbf n\cdot\boldsymbol\sigma/2}$ rotates by the angle $\omega$ about the unit vector $\mathbf n$.

## A volume element built from small rotations

Two neighbouring elements $U$ and $U+dU$ differ by a small rotation. Define its vector $\boldsymbol\theta$ by

$$U^\dagger dU=-\tfrac i2\,\boldsymbol\theta\cdot\boldsymbol\sigma. \tag{3}$$

This is possible with real $\boldsymbol\theta$. Differentiating $U^\dagger U=1$ shows that $U^\dagger dU$ is anti-Hermitian, and $0=d(\det U)=\det U\,\mathrm{tr}(U^\dagger dU)$ shows that it is traceless. To first order $U+dU=U(1-\tfrac i2\boldsymbol\theta\cdot\boldsymbol\sigma)$, so $\boldsymbol\theta$ is the small rotation referred to axes carried by the body.

In coordinates $x_1,x_2,x_3$ we have $\boldsymbol\theta=\sum_k\mathbf e_k\,dx_k$. The three edges $\mathbf e_k dx_k$ span a parallelepiped, whose volume we take as the measure:

$$d\mu=|\det(\mathbf e_1,\mathbf e_2,\mathbf e_3)|\,dx_1dx_2dx_3. \tag{4}$$

A change of coordinates multiplies the determinant by the Jacobian determinant, so $d\mu$ does not depend on the chart.

Near the identity, use the rotation vector $\boldsymbol\omega=\omega\mathbf n$ as coordinates. There $U\approx1-\tfrac i2\boldsymbol\omega\cdot\boldsymbol\sigma$, hence $\boldsymbol\theta=d\boldsymbol\omega$ and

$$d\mu\to d^3\omega\qquad(\omega\to0). \tag{5}$$

This fixes the normalization.

**Invariance.** Let $V$ be a fixed element.

- Left translation: $(VU)^\dagger d(VU)=U^\dagger V^\dagger V\,dU=U^\dagger dU$, so $\boldsymbol\theta$ is unchanged.
- Right translation: $(UV)^\dagger d(UV)=V^\dagger(U^\dagger dU)V$. By (2), $\boldsymbol\theta$ becomes $R(V)^{-1}\boldsymbol\theta$. A rotation has determinant 1, so $d\mu$ is unchanged.
- Inversion: for $W=U^\dagger$, differentiating $UU^\dagger=1$ gives $W^\dagger dW=U\,dU^\dagger=-dU\,U^\dagger=-U(U^\dagger dU)U^\dagger$. Thus $\boldsymbol\theta$ becomes $-R(U)\boldsymbol\theta$. The determinant of this map is $-1$, and the absolute value in (4) removes the sign.

**Uniqueness.** Let $d\nu=\rho(U)\,d\mu$ be another smooth left-invariant measure. Invariance of both measures requires $\rho(VU)=\rho(U)$ for all $V$. Setting $U=1$ gives $\rho(V)=\rho(1)$, so $\rho$ is constant. The criterion therefore fixes the measure up to one factor. A group volume has a definite value only once that factor is chosen, here by (5); normalized averages do not depend on it.

The construction also serves SO(3). The elements $U$ and $-U$ have the same $\boldsymbol\theta$ and, by (2), the same rotation. Locally the two groups share coordinates and measure; they differ in the range of the coordinates.

## The measure in Euler angles

Differentiate (1) with respect to each angle. The factors to the left of the differentiated one cancel against $U^\dagger$, and those to the right conjugate its generator. With (2) this gives

$$\mathbf e_\gamma=\hat{\mathbf z},\qquad \mathbf e_\beta=R_z(-\gamma)\hat{\mathbf y},\qquad \mathbf e_\alpha=R_z(-\gamma)R_y(-\beta)\hat{\mathbf z}. \tag{6}$$

The elementary rotations needed are $R_z(-\gamma)\hat{\mathbf x}=(\cos\gamma,-\sin\gamma,0)$, $R_z(-\gamma)\hat{\mathbf y}=(\sin\gamma,\cos\gamma,0)$ and $R_y(-\beta)\hat{\mathbf z}=(-\sin\beta,0,\cos\beta)$. Therefore

$$\mathbf e_\alpha=\begin{pmatrix}-\sin\beta\cos\gamma\\ \sin\beta\sin\gamma\\ \cos\beta\end{pmatrix},\quad
\mathbf e_\beta=\begin{pmatrix}\sin\gamma\\ \cos\gamma\\ 0\end{pmatrix},\quad
\mathbf e_\gamma=\begin{pmatrix}0\\0\\1\end{pmatrix}. \tag{7}$$

Since $\mathbf e_\gamma=\hat{\mathbf z}$, the determinant reduces to the $x,y$ components of the other two columns:

$$\det=(-\sin\beta\cos\gamma)\cos\gamma-\sin\gamma\,(\sin\beta\sin\gamma)=-\sin\beta.$$

On $0\le\beta\le\pi$ the absolute value is $\sin\beta$, and

$$d\mu=\sin\beta\,d\alpha\,d\beta\,d\gamma. \tag{8}$$

The geometry is visible in (7). The unit vector $\mathbf e_\beta$ is perpendicular to the unit vectors $\mathbf e_\alpha$ and $\mathbf e_\gamma$, which enclose the angle $\beta$. At $\beta=0$ or $\pi$ the first and third rotations act about the same line, so changes of $\alpha$ and $\gamma$ span no area. The chart is singular there, but this set has measure zero.

### Ranges and volumes

Multiplying out (1) gives the first column of $U$:

$$U_{11}=e^{-i(\alpha+\gamma)/2}\cos\tfrac\beta2,\qquad U_{21}=e^{i(\alpha-\gamma)/2}\sin\tfrac\beta2. \tag{9}$$

An SU(2) matrix is determined by its first column, which can be any normalized pair of complex numbers. The moduli fix $\beta\in[0,\pi]$. For $0<\beta<\pi$ the phases fix $\alpha+\gamma$ and $\alpha-\gamma$, each modulo $4\pi$. Two sets of angles thus describe the same $U$ when, with integers $p,q$,

$$\Delta\alpha+\Delta\gamma=4\pi p,\quad \Delta\alpha-\Delta\gamma=4\pi q
\;\Rightarrow\;\Delta\alpha=2\pi(p+q),\quad \Delta\gamma=2\pi(p-q).$$

A shift with $p=1$, $q=0$ changes $\alpha$ by $2\pi$, so $\alpha$ can be brought into $[0,2\pi)$. What remains is $p+q=0$, for which $\Delta\gamma=4\pi p$. Hence SU(2) is covered once by $\alpha\in[0,2\pi)$, $\gamma\in[0,4\pi)$, apart from the singular set:

$$\mathrm{Vol}\,SU(2)=2\pi\cdot\int_0^\pi\sin\beta\,d\beta\cdot4\pi=2\pi\cdot2\cdot4\pi=16\pi^2. \tag{10}$$

If $U$ and $U'$ give the same rotation, then by (2) $U'^\dagger U$ commutes with all Pauli matrices. It is then a multiple of the unit matrix, and determinant 1 leaves $U'=\pm U$. By (9), $\gamma\to\gamma+2\pi$ changes the sign of $U$. For rotations, $\gamma$ therefore runs over $[0,2\pi)$:

$$\mathrm{Vol}\,SO(3)=2\pi\cdot2\cdot2\pi=8\pi^2. \tag{11}$$

## The measure in axis-angle form

Write $c=\cos(\omega/2)$ and $s=\sin(\omega/2)$. Because $(\mathbf n\cdot\boldsymbol\sigma)^2=1$, the exponential series sums to

$$U=e^{-i\omega\mathbf n\cdot\boldsymbol\sigma/2}=c-is\,\mathbf n\cdot\boldsymbol\sigma. \tag{12}$$

Its differential is

$$dU=-\tfrac12\left(s+ic\,\mathbf n\cdot\boldsymbol\sigma\right)d\omega-is\,d\mathbf n\cdot\boldsymbol\sigma.$$

Multiply from the left by $U^\dagger=c+is\,\mathbf n\cdot\boldsymbol\sigma$. The part with $d\omega$ is

$$-\tfrac12\left[cs+ic^2\,\mathbf n\cdot\boldsymbol\sigma+is^2\,\mathbf n\cdot\boldsymbol\sigma-sc\right]d\omega=-\tfrac i2\,\mathbf n\cdot\boldsymbol\sigma\,d\omega.$$

For the part with $d\mathbf n$, the unit length of $\mathbf n$ gives $\mathbf n\cdot d\mathbf n=0$, so $(\mathbf n\cdot\boldsymbol\sigma)(d\mathbf n\cdot\boldsymbol\sigma)=i(\mathbf n\times d\mathbf n)\cdot\boldsymbol\sigma$ and

$$-isc\,d\mathbf n\cdot\boldsymbol\sigma+is^2(\mathbf n\times d\mathbf n)\cdot\boldsymbol\sigma
=-\tfrac i2\left[2sc\,d\mathbf n-2s^2\,\mathbf n\times d\mathbf n\right]\cdot\boldsymbol\sigma.$$

With $2sc=\sin\omega$ and $2s^2=1-\cos\omega$, comparison with (3) yields

$$\boldsymbol\theta=\mathbf n\,d\omega+\sin\omega\,d\mathbf n-(1-\cos\omega)\,\mathbf n\times d\mathbf n. \tag{13}$$

Let $\mathbf n$ have polar angle $\vartheta$ and azimuth $\varphi$, so that $d\mathbf n=\mathbf u\,d\vartheta+\mathbf v\sin\vartheta\,d\varphi$ with $\mathbf n,\mathbf u,\mathbf v$ a right-handed orthonormal triad. Then $\mathbf n\times\mathbf u=\mathbf v$ and $\mathbf n\times\mathbf v=-\mathbf u$. In this triad the determinant is

$$\sin\vartheta\begin{vmatrix}1&0&0\\0&\sin\omega&1-\cos\omega\\0&-(1-\cos\omega)&\sin\omega\end{vmatrix}
=\sin\vartheta\left[\sin^2\omega+(1-\cos\omega)^2\right].$$

The bracket equals $2-2\cos\omega=4\sin^2(\omega/2)$. With $d\Omega_n=\sin\vartheta\,d\vartheta\,d\varphi$,

$$d\mu=4\sin^2\frac\omega2\,d\omega\,d\Omega_n. \tag{14}$$

The phrase "class weight $\sin^2(\omega/2)$" refers to the density per $d\omega\,d\Omega_n$. Relative to the Euclidean element $d^3\omega=\omega^2d\omega\,d\Omega_n$ of the rotation vector, the density is

$$\frac{d\mu}{d^3\omega}=\left[\frac{\sin(\omega/2)}{\omega/2}\right]^2, \tag{15}$$

which tends to 1 at small angles, as (5) demands. It vanishes at $\omega=2\pi$, where (12) sends every axis to the single element $U=-1$.

### Ranges and volumes again

In (12), $\cos(\omega/2)$ falls steadily from 1 to $-1$ as $\omega$ runs from 0 to $2\pi$. With all axes $\mathbf n$ allowed, each element other than $\pm1$ is reached once. For SO(3) we keep from each pair $\pm U$ the member with $\cos(\omega/2)\ge0$, so $0\le\omega\le\pi$. At $\omega=\pi$ the axes $\mathbf n$ and $-\mathbf n$ give the same rotation, again a set of measure zero.

The volume of elements with angle below $\Omega$ follows from $4\sin^2(\omega/2)=2(1-\cos\omega)$:

$$\mu(\omega<\Omega)=4\pi\int_0^\Omega2(1-\cos\omega)\,d\omega=8\pi(\Omega-\sin\Omega). \tag{16}$$

For $\Omega=\pi$ this is $8\pi^2$, and for $\Omega=2\pi$ it is $16\pi^2$, in agreement with (11) and (10). For small $\Omega$ it becomes $4\pi\Omega^3/3$, the volume of an ordinary ball.

### SU(2) as a sphere

A third route uses neither set of angles. Write $U=q_0-i\mathbf q\cdot\boldsymbol\sigma$ with $q_0^2+\mathbf q^2=1$, which identifies SU(2) with the unit sphere $S^3$ in four dimensions. Evaluate $\tfrac12\mathrm{tr}(dU^\dagger dU)$ in two ways. Directly, it is $dq_0^2+d\mathbf q^2$. Inserting $UU^\dagger=1$ and using (3), it is $\tfrac12\cdot\tfrac14\mathrm{tr}(\boldsymbol\theta\cdot\boldsymbol\sigma)^2=\tfrac14|\boldsymbol\theta|^2$. Lengths measured by $\boldsymbol\theta$ are thus twice those on the sphere, and three-dimensional volumes are $2^3=8$ times larger.

The area $A$ of $S^3$ follows from a Gaussian integral in Cartesian and in radial form:

$$\pi^2=\int e^{-r^2}d^4q=A\int_0^\infty r^3e^{-r^2}dr=\frac A2. \tag{17}$$

Hence $A=2\pi^2$, and the volume of SU(2) is $8A=16\pi^2$.

## Averages of class functions

Conjugation turns the axis and keeps the angle, since (2) and (12) give $VUV^\dagger=c-is\,(R(V)\mathbf n)\cdot\boldsymbol\sigma$. Any axis can be turned into any other, so a conjugacy class consists of all elements with a given $\omega$. A class function $f$ depends on $\omega$ alone. Integrating (14) over the axis and dividing by the group volume gives

$$\langle f\rangle_{SO(3)}=\frac2\pi\int_0^\pi\sin^2\frac\omega2\,f(\omega)\,d\omega,\qquad
\langle f\rangle_{SU(2)}=\frac1\pi\int_0^{2\pi}\sin^2\frac\omega2\,f(\omega)\,d\omega. \tag{18}$$

The characters of the spin-$j$ representations show the weight at work. The character is $\chi_j=\sum_{m=-j}^{j}e^{im\omega}$. Multiplication by $e^{i\omega/2}-e^{-i\omega/2}$ makes the sum telescope, so

$$\chi_j(\omega)=\frac{\sin\left((j+\frac12)\omega\right)}{\sin(\omega/2)}. \tag{19}$$

The weight in (18) cancels the two denominators in a product of characters:

$$\langle\chi_j\chi_{j'}\rangle_{SU(2)}=\frac1{2\pi}\int_0^{2\pi}\left[\cos(j-j')\omega-\cos(j+j'+1)\omega\right]d\omega=\delta_{jj'}. \tag{20}$$

Here $\int_0^{2\pi}\cos(k\omega/2)\,d\omega=(2/k)\sin k\pi=0$ for every non-zero integer $k$, which covers half-integer $j-j'$ as well.

The full range matters. With the SO(3) average, the product of $\chi_0=1$ and $\chi_{1/2}=2\cos(\omega/2)$ gives, by the substitution $t=\sin(\omega/2)$,

$$\frac2\pi\int_0^\pi\sin^2\frac\omega2\;2\cos\frac\omega2\,d\omega=\frac8\pi\int_0^1t^2dt=\frac8{3\pi}\approx0.849. \tag{21}$$

Orthogonality fails because $\chi_{1/2}$ changes sign under $U\to-U$ and so is not a function on SO(3). Integrals that involve a single half-integer spin must run over SU(2).

## Worked example: random orientations

Take first one orientation, $\alpha=40^\circ$, $\beta=60^\circ$, $\gamma=100^\circ$. Equation (7) gives $\mathbf e_\alpha=(0.1504,0.8529,0.5000)$ and $\mathbf e_\beta=(0.9848,-0.1736,0)$. The determinant is

$$0.1504\times(-0.1736)-0.9848\times0.8529=-0.8660,$$

so the Euler density is $\sin60^\circ=0.8660$. The rotation angle follows from the real part of $U_{11}$, which is $\cos(\beta/2)\cos((\alpha+\gamma)/2)$ by (9) and $\cos(\omega/2)$ by (12). For a rotation the sign of $U$ is free, hence

$$\cos\frac\omega2=\cos\frac\beta2\left|\cos\frac{\alpha+\gamma}2\right|. \tag{22}$$

Here it equals $\cos30^\circ\cos70^\circ=0.2962$, so $\omega=145.54^\circ$. The axis-angle density is $4(1-0.296^2)=3.65$, and the density (15) is 0.5655. The three values differ because they refer to different coordinate boxes.

Now draw rotations at random. From (16), the probability of an angle below $\Omega$ is

$$P(\omega<\Omega)=\frac{\Omega-\sin\Omega}\pi,\qquad0\le\Omega\le\pi. \tag{23}$$

For $\Omega=90^\circ$ this is $(\pi/2-1)/\pi=0.1817$. In terms of volume, $14.35$ out of $78.96\ \mathrm{rad}^3$ lies below a quarter turn; a Euclidean ball of that radius would have $16.23\ \mathrm{rad}^3$. The mean angle is

$$\langle\omega\rangle=\frac1\pi\int_0^\pi\omega(1-\cos\omega)\,d\omega
=\frac1\pi\left[\frac{\omega^2}2-\omega\sin\omega-\cos\omega\right]_0^\pi=\frac\pi2+\frac2\pi, \tag{24}$$

or $126.48^\circ$. The median, where $\Omega-\sin\Omega=\pi/2$, is $132.35^\circ$. A typical random rotation is far from the identity because the class weight grows up to $\omega=\pi$.

To sample correctly with Euler angles, draw $\alpha$ and $\gamma$ uniformly on $[0,2\pi)$ and $\cos\beta$ uniformly on $[-1,1]$, since $\sin\beta\,d\beta=-d(\cos\beta)$. Suppose instead that $\beta$ itself is drawn uniformly. The fraction below $90^\circ$ becomes 0.2021, which is 11% above the correct value. The mean angle also rises, to $127.86^\circ$.

That both numbers increase may look contradictory. The uniform density $1/\pi$ exceeds the correct density $\tfrac12\sin\beta$ where $\sin\beta<2/\pi$, that is, near both ends of the range of $\beta$. By (22), $\cos(\omega/2)\le\cos(\beta/2)$, so $\omega\ge\beta$. The excess near $\beta=\pi$ therefore produces rotations close to a half turn. An angle below $90^\circ$ needs $\beta<90^\circ$, a range to which both densities give the weight $\tfrac12$. For given $\beta$ and uniform $\alpha+\gamma$, (22) gives the probability $\tfrac2\pi\arccos[\cos45^\circ/\cos(\beta/2)]$, which falls from $\tfrac12$ at $\beta=0$ to zero at $\beta=90^\circ$. The uniform draw moves weight within this range toward small $\beta$ and so raises the fraction. The computed mean shows that the first effect prevails in the average angle.

The failure of invariance can be seen directly. For the function $e^{1.8q_0+0.6q_3}$ on SU(2), the average with weight $\sin\beta$ is 1.522797, and it stays at that value when $U$ is replaced by $VU$ or $UV$ with $V=U(0.3,\,1.4,\,-0.8)$ in the notation of (1). With the weight $\sin\beta$ omitted, the average is 1.532587 before translation and 1.518328 after either translation. The two translated values coincide because this function depends on $U_{11}=q_0-iq_3$ alone: $(VU)_{11}=V_{11}U_{11}+V_{12}U_{21}$ and $(UV)_{11}=U_{11}V_{11}+U_{12}V_{21}$ with $|V_{12}|=|V_{21}|$ and $|U_{12}|=|U_{21}|$, and the phases of the two terms are independent and uniform. For a general function the two values need not agree. Such an average depends on the choice of axes. The numerical check also obtains the frames (7) and (13) by differentiating SU(2) matrices numerically, and integrates the resulting densities to both group volumes.

## Computed values

```
Example alpha, beta, gamma (deg): [ 40.  60. 100.]
Frame column alpha (x, y, z): 0.1504 0.8529 0.5000
Frame column beta (x, y, z): 0.9848 -0.1736 0.0000
Frame column gamma (x, y, z): -0.0000 -0.0000 1.0000
Determinant of the frame: -0.8660
Euler density sin(beta): 0.8660
Rotation angle omega (deg): 145.54
Axis-angle density 4 sin^2(omega/2): 3.6491
Density per d^3 omega: 0.5655
SO(3) volume, Euler, numerical (rad^3): 78.956835
SO(3) volume, axis-angle, numerical (rad^3): 78.956835
8 pi^2 (rad^3): 78.956835
SU(2) volume, Euler, numerical (rad^3): 157.913670
SU(2) volume, axis-angle, numerical (rad^3): 157.913670
16 pi^2 (rad^3): 157.913670
Area of unit S^3 from Gaussian integral: 19.739209
Haar average of test function, f(U) f(VU) f(UV): 1.522797 1.522797 1.522797
Flat-Euler average, f(U) f(VU) f(UV): 1.532587 1.518328 1.518328
Largest error of SU(2) character Gram matrix: 6.0e-15
Spin 0 - spin 1/2 overlap on SO(3) range: 0.8488
Volume of rotations below 90 deg (rad^3): 14.3457
Flat ball of the same radius (rad^3): 16.2348
Fraction below 90 deg, Haar: 0.1817
Fraction below 90 deg, beta uniform: 0.2021
Sampled fraction, points on S^3: 0.1822
Sampled fraction, beta uniform: 0.2025
Number of samples in each set: 200000
Mean angle, Haar (deg): 126.48
Mean angle, beta uniform (deg): 127.86
Median angle, Haar (deg): 132.35
```
